\section*{Why a sloped surface under a vertical ion beam lowers at J Y(θ)/n}

\section{From ion flux to height change}

Q: A tilted surface catches fewer ions per unit of its own area than a flat one. I would therefore expect a factor $\cos\theta$ in the speed at which it sinks. Where do I start if I want to check this?

A: Start by fixing what is counted. Let $z$ point upward and let the surface be $z=h(x,t)$, with one height for each $x$. Its slope is $p=\partial h/\partial x$. The angle $\theta$ between the surface normal and the vertical lies between $0$ and $90^\circ$, and
\begin{equation}
q\equiv\sqrt{1+p^2}=\frac{1}{\cos\theta}.
\end{equation}
The beam is parallel and points straight down. It carries $J$ ions per unit time through each unit of horizontal area. The yield $Y(\theta)$ is the number of formula units removed per arriving ion, and the solid holds $n$ formula units per unit volume. I assume for now that $Y$ depends on the local angle alone and that removed material does not return.

A flat patch of true area $A$ casts a vertical shadow of area $A\cos\theta$. It receives $JA\cos\theta$ ions per unit time, so the flux per true area is $J\cos\theta$. Your factor is real. Multiplying by $Y$ gives the formula units lost per true area and time, and dividing by $n$ turns them into a thickness:
\begin{equation}
v=\frac{J\,Y(\theta)\cos\theta}{n}.
\label{eq:normal}
\end{equation}
This thickness is measured perpendicular to the surface, so $v$ is the normal recession speed.

Q: Then the vertical speed must be the vertical component of that motion, $v\cos\theta$. You now have two cosines, and the slope sinks even more slowly than I thought.

A: The component $v\cos\theta$ describes a marker that travels along the normal. Such a marker also moves sideways, so it ends at a different $x$. A height profile records something else: the change of $h$ at fixed $x$. Let us calculate it for the plane $z=h_0+px$.

The outward unit normal is $(-p,1)/q$. In a time $dt$ each surface point moves into the solid by $v\,dt$, that is, by minus this vector times $v\,dt$:
\begin{equation}
x_{\rm new}=x+\frac{p}{q}\,v\,dt,\qquad
z_{\rm new}=h_0+px-\frac{1}{q}\,v\,dt .
\end{equation}
To find the height at a chosen position, eliminate the old $x$ by writing $x=x_{\rm new}-(p/q)v\,dt$:
\begin{align}
z_{\rm new}&=h_0+p\,x_{\rm new}-\frac{p^2}{q}v\,dt-\frac{1}{q}v\,dt\\
&=h_0+p\,x_{\rm new}-\frac{1+p^2}{q}\,v\,dt\\
&=h_0+p\,x_{\rm new}-q\,v\,dt .
\end{align}
The last line uses $1+p^2=q^2$. The term with $1/q$ is the vertical component you had in mind. The term with $p^2/q$ arises because the plane has also moved sideways, which brings a lower part of the slope to the chosen position. Together they give
\begin{equation}
\frac{\partial h}{\partial t}=-q\,v=-\frac{v}{\cos\theta}.
\label{eq:geometry}
\end{equation}
For a smooth curved surface the tangent plane gives the same first-order change. Curvature enters at order $dt^2$ and drops out of the time derivative.

Q: So geometry divides by the cosine where I multiplied by it. What remains when the two results are joined?

A: Put \eqref{eq:normal} into \eqref{eq:geometry}:
\begin{equation}
\frac{\partial h}{\partial t}
=-\frac{1}{\cos\theta}\,\frac{J\,Y(\theta)\cos\theta}{n}
=-\frac{J\,Y(\theta)}{n}.
\label{eq:law}
\end{equation}
The projected-flux cosine cancels. The angle dependence of the yield stays.

Q: The cancellation looks like luck. Is there a way to see it without any cosines?

A: Count over a vertical column of horizontal area $dA$. A vertical beam delivers $J\,dA\,dt$ ions to it, whatever the slope of its top. They remove $JY\,dA\,dt$ formula units, which filled a volume $JY\,dA\,dt/n$. The column loses the volume $|dh|\,dA$. Equating the two gives $|dh|=JY\,dt/n$. Beam and height are both referred to horizontal area, so no projection factor is needed. The argument also covers a surface $h(x,y)$, with $q=\sqrt{1+|\nabla h|^2}$.

\section{Separating the two angle effects}

Q: If the cosine cancels, does every slope sink at the same speed?

A: It does if $Y$ is constant. Then \eqref{eq:law} has the same right-hand side at each $x$, and the whole profile descends without changing shape. With an angle-dependent yield, slopes can sink at different speeds, and any difference comes from $Y$.

The opposite case isolates the role of the flux. Suppose a process removes material at a constant normal speed $u$, as an isotropic chemical attack would. Equation \eqref{eq:geometry} still holds, but no projected flux is there to cancel its denominator:
\begin{equation}
\frac{\partial h}{\partial t}=-\frac{u}{\cos\theta}.
\label{eq:iso}
\end{equation}
A $60^\circ$ slope then sinks twice as fast as a flat surface.

Both cases were tested on a ripple of wavelength 400 nm and amplitude 60 nm, whose steepest angle is $43.3^\circ$. The curve was displaced along its normals and its height was read at fixed $x$. For constant normal speed, the measured rate agreed with \eqref{eq:iso} to a relative error of $1.8\times10^{-10}$. For constant yield, the profile after 60 s differed from a rigid descent by at most $3.3\times10^{-9}$ nm.

Q: In atomic layer etching each cycle removes a fixed layer. Which of the two cases applies?

A: That depends on whether the ion step runs to saturation. Suppose the chemical step leaves $N_s$ removable formula units per true area on every slope, and that $Y$ stays constant until they are gone. The layer thickness is $d=N_s/n$. Since the removal rate per true area is $JY\cos\theta$, the layer lasts for
\begin{equation}
t_s=\frac{N_s}{J\,Y(\theta)\cos\theta}.
\label{eq:sat}
\end{equation}
Before $t_s$ the height falls according to \eqref{eq:law}. At $t_s$ the total drop is
\begin{equation}
\frac{JY}{n}\,t_s=\frac{N_s}{n\cos\theta}=\frac{d}{\cos\theta}.
\end{equation}
If removal then stops, this is the drop per cycle, and neither $J$ nor $Y$ appears in it. Where the layer is used up, a cycle thus behaves like constant normal removal. Towards a vertical wall $t_s$ grows without bound, so an ion step that saturates the floor can leave steep slopes unsaturated. Equation \eqref{eq:law} describes continuous ion etching, or the unsaturated part of such a cycle.

\section{A GaN facet in numbers}

Q: Show me a case in which your law and my first guess differ by an amount I could notice.

A: Take argon-ion milling of GaN with rough input values: an ion current density of 0.50 mA/cm$^2$, carried by singly charged ions, and a yield of 0.50 GaN units per ion at normal incidence. The current corresponds to $J=31.21$ ions/(nm$^2$\,s). Rounded lattice constants give a cell volume of 0.04574 nm$^3$. The wurtzite cell holds two GaN units, so
\begin{equation}
n=\frac{2}{0.04574\ {\rm nm^3}}=43.73\ {\rm nm^{-3}} .
\end{equation}
For the angle dependence I use the Yamamura form
\begin{equation}
Y(\theta)=Y_0\,q^{f}\,e^{-b(q-1)},\qquad f=1.8,\quad b=0.8 .
\label{eq:yam}
\end{equation}
These two parameters are model choices, not measured GaN values.

On a flat floor,
\begin{equation}
\frac{JY_0}{n}=\frac{31.21\times0.500}{43.73}\ {\rm nm/s}=0.357\ {\rm nm/s},
\end{equation}
or 21.4 nm/min. On a $40^\circ$ facet the yield is 0.633. The flux per true area is $31.21\times0.766=23.91$ ions/(nm$^2$\,s), and the normal speed is
\begin{equation}
v=\frac{23.91\times0.633}{43.73}\ {\rm nm/s}=0.346\ {\rm nm/s}.
\end{equation}
Conversion to height change gives $0.346/0.766=0.452$ nm/s, or 27.1 nm/min. The direct expression $JY/n$ gives the same number.

After 60 s the floor has dropped by 21.4 nm and the facet by 27.1 nm, although the facet has receded by just 20.8 nm along its normal. Your first guess, $JY\cos\theta/n$, is this normal recession. It would have the facet sink slightly less than the floor, whereas in the model it sinks 27\% more.

Q: At $20^\circ$ the normal speed in the numerical output is 0.3563 nm/s, almost the flat value of 0.3568 nm/s. Is that another general cancellation?

A: No, it follows from the chosen parameters. Since $v\propto Y/q$, equation \eqref{eq:yam} gives
\begin{equation}
\frac{d\ln v}{dq}=\frac{f-1}{q}-b .
\end{equation}
At $q=1$ this equals $f-1-b$, which is zero for $f=1.8$ and $b=0.8$. The normal speed is therefore stationary in $q$ near a flat surface. Other values of $f$ and $b$ would in general remove this feature.

The vertical rate follows $Y$ itself:
\begin{equation}
\frac{d\ln Y}{dq}=\frac{f}{q}-b=0
\quad\Longrightarrow\quad
\cos\theta=\frac{1}{q}=\frac{b}{f}=0.444 .
\end{equation}
The derivative changes from positive to negative there, so this is a maximum, at $63.6^\circ$. Accordingly the vertical rate is 0.558 nm/s at $60^\circ$ and has fallen to 0.411 nm/s at $75^\circ$.

\section{Longer times and facet edges}

Q: The law was derived for an instant. Once slopes sink at different speeds, the slopes themselves change. Can you still use it after a minute?

A: Yes, provided the slope is updated. Write $R(p)=JY/n$, so that $\partial h/\partial t=-R(p)$. Differentiating with respect to $x$ gives
\begin{equation}
\frac{\partial p}{\partial t}+R'(p)\frac{\partial p}{\partial x}=0 .
\end{equation}
Follow a position that moves at $dx/dt=R'(p)$. Along this path
\begin{align}
\frac{dp}{dt}&=\frac{\partial p}{\partial t}+R'(p)\frac{\partial p}{\partial x}=0,\\
\frac{dh}{dt}&=\frac{\partial h}{\partial t}+p\,\frac{dx}{dt}=-R(p)+p\,R'(p).
\end{align}
The slope keeps its initial value $p_0$, so both speeds are constant. Starting from $x_0$ and $h_0(x_0)$,
\begin{align}
x&=x_0+R'(p_0)\,t,\\
h&=h_0(x_0)+\left[p_0R'(p_0)-R(p_0)\right]t .
\end{align}
The solution is valid while neighbouring paths keep their order, which requires
\begin{equation}
\frac{\partial x}{\partial x_0}=1+R''(p_0)\,h_0''(x_0)\,t>0 .
\label{eq:cross}
\end{equation}

For the same ripple and the GaN parameters, the paths had not crossed after 60 s. The repeatedly displaced curve agreed with this solution to within $7.5\times10^{-9}$ nm. The instantaneous rate agreed with \eqref{eq:law} to a relative error of $8.8\times10^{-11}$. These small numbers measure the numerical solution of the model, not its accuracy for a real surface.

Q: When does the smooth solution break down?

A: The crest gives a latest time. Because $dq/dp=p/q$, the yield form leads to
\begin{equation}
R'(p)=R(p)\left(\frac{f}{q}-b\right)\frac{p}{q}.
\label{eq:rprime}
\end{equation}
For small $p$ this is $R(0)(f-b)p$, so $R''(0)=R(0)(f-b)$. Here $f-b=1$. At the crest $h_0''=-1/\rho$, with radius of curvature $\rho=67.55$ nm. Condition \eqref{eq:cross} becomes $1-R(0)t/\rho>0$, which fails at
\begin{equation}
t=\frac{\rho}{R(0)}=\frac{67.55}{0.3568}\ {\rm s}\approx 189\ {\rm s}.
\end{equation}
The first crossing on the ripple occurs no later than this. Paths converge at the crest, so it sharpens. Once it forms a corner, the local angle is undefined there and the smooth solution needs an added rule.

Q: Your GaN facet has edges too. Why may I treat it as an endless plane?

A: Changes of slope travel at $R'(p)$. For slopes between flat and $40^\circ$, the largest $|R'|$ multiplied by 60 s is 10.1 nm. If all slopes in the smoothed profile lie in this range, edge influence reaches at most that far horizontally from either edge while the smooth solution holds. By the crest argument, a rounded upper edge stays smooth for 60 s only if its radius exceeds $R(0)\times60\ {\rm s}\approx21$ nm. A sharper edge turns into a corner. If plateau and facet remain planes that meet there, their intersection moves into the plateau at $[R(p)-R(0)]/p=0.113$ nm/s, or 6.8 nm in 60 s, within the same bound. The interior of a facet several hundred nanometres wide then sinks as calculated.

\section{What a real surface adds}

Q: You assumed that removed material disappears. A slope faces the floor beside it. How much comes back?

A: Suppose material leaves each surface with a cosine distribution, meaning that the emission per solid angle is proportional to the cosine of the angle from the local normal. From a facet, the directions pointing below the horizontal lie between the facet plane and the horizontal plane. On a unit sphere they form a wedge of opening angle $\theta$.

The cosine weight projects this wedge onto the facet plane. One boundary projects to a half circle of area $\pi/2$. The other is a tilted half circle, which becomes a half ellipse of area $(\pi/2)\cos\theta$. The wedge covers the difference, while all outgoing directions together cover $\pi$:
\begin{equation}
F=\frac{1}{\pi}\left(\frac{\pi}{2}-\frac{\pi}{2}\cos\theta\right)=\frac{1-\cos\theta}{2}.
\end{equation}
At $40^\circ$, $F=0.117$; a direct sum over angles gave the same value.

A wide floor fills these directions as seen from the facet. It emits $JY_0$ units per area and time. With cosine emission, a uniform floor looks equally bright from every direction: per unit solid angle, it sends $JY_0/\pi$ through each unit of area held perpendicular to the line of flight. The facet catches this with the cosine of the angle from its own normal, so the integral over the wedge is the one just calculated, and $JY_0F$ units arrive per true facet area and time. If all of them stick, the deposited fraction of the facet's own removal is
\begin{equation}
\frac{Y_0F}{Y\cos\theta}=\frac{0.500\times0.117}{0.633\times0.766}\approx0.12 .
\end{equation}
The same conversion to height applies to removal and deposition, so the vertical rate also falls by 12\%, from 0.45 to about 0.40 nm/s. Seen from the floor at the foot of a long facet, the facet fills a wedge of the same opening angle $\theta$. Each unit of floor area there receives $F$ times the facet's emission per true area, which amounts to 11\% of the floor's own removal. Both shares need a wide partner surface: for a point 100 nm up the facet, the 12\% falls to 10\% beside a floor 1000 nm wide and to 7\% beside one 300 nm wide, and the floor's 11\% falls to about 3\% at 300 nm from the foot of a facet 300 nm long. These are first-pass estimates for full sticking; emission tilted toward the floor could raise the second one. Equation \eqref{eq:law} is thus a gross removal rate, to be reduced by whatever lands and stays.

Q: And if the beam is not perfectly parallel?

A: Let an ion's horizontal velocity components be $t_x$ and $t_y$ times its downward velocity. Its direction is along $(t_x,t_y,-1)$. Projected onto the inward normal $(p,0,-1)/q$, this gives $(1+pt_x)/q$. For a fixed flux $J$ per horizontal area, the vertical rate therefore contains the factor $1+pt_x$, together with the yield at the altered angle of incidence. Ray counts on tilted patches, with vertical and inclined beams, agreed with this projection to within 0.0014 in the flux ratio.

For a Gaussian spread with an rms ratio of 0.05 along each axis, the average changes the vertical rate by $+0.08\%$ at $40^\circ$ and by $-0.6\%$ at $60^\circ$. In this example the spread matters far less than redeposition.

Q: Which of these numbers would you trust for an actual GaN sample?

A: The current density and yield are rough inputs meant for argon milling at a few hundred electronvolts. For an actual sample, replace them with measured values. The angular curve is less certain. With constant yield and the same $Y_0$, the facet would drop by 21.4 nm in 60 s instead of 27.1 nm, so a measured $Y(\theta)$ matters more here than further digits in $J$. Of the neglected effects sized here, redeposition is the largest, at up to about 12\% on the $40^\circ$ facet under the stated assumptions; steeper facets collect a larger share, 32\% at $60^\circ$. GaN may also lose nitrogen and gallium at different rates at first, which would make $Y$ depend on dose; that effect is not sized here. Full sticking of whole GaN units is an idealisation, since gallium and nitrogen need not stick alike and nitrogen can escape as gas. In a single crystal the yield may also depend on the crystal face and on the beam direction relative to the lattice, not on $\theta$ alone. The depth etched into a tilted flat sample is the normal recession \eqref{eq:normal}, so $Y(\theta)$ follows from the measured rate by dividing by $J\cos\theta/n$.

Smoothness is a further condition. The yield must be set by the local angle, so the surface should bend little across the region disturbed by one ion. With a rough size of 2 nm for this region, the ratio to the ripple's smallest initial radius is 3\%. This compares two lengths and is not an error in the rate.

Q: Can I carry the formula all the way to a vertical sidewall?

A: No. At $90^\circ$ a single $x$ corresponds to a range of heights, so $\partial h/\partial t$ at fixed $x$ loses its meaning. Use the normal speed \eqref{eq:normal} there. In the present yield model it tends to zero, because the exponential in \eqref{eq:yam} outweighs the power of $q$. This is again gross removal. Beside a wide floor $F$ tends to $1/2$, so with the cosine emission and full sticking assumed above, a nearly vertical wall gains more material than it loses. In this model the gain begins well before vertical: $Y_0F$ exceeds $Y\cos\theta$ from about $74^\circ$ on. At $75^\circ$ the two are $0.185$ and $0.149$, so the gross lowering of 0.411 nm/s turns into net growth, and the net rate peaks near $50^\circ$ rather than at $63.6^\circ$. These angles depend on the assumed yield curve at grazing incidence. Beyond vertical, an overhang shadows the surface below it, and the column count fails as well.

Steep slopes can also redirect ions. A mirror-like reflection sends a vertical ion off at $180^\circ-2\theta$ from the downward direction. For $40^\circ$ this is $100^\circ$, slightly upward, so the ion misses a flat floor. For $\theta>45^\circ$ it leaves downward and can strike the floor. For a given height of impact on the facet, it lands far from the foot just above $45^\circ$ and closer to it on steeper facets. Where such ions land, the floor receives more than $J$, and its lowering rate must include the added ions with their own angle and yield.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough GaN milling values; model angular yield)
ion current density: 0.50 mA/cm2
yield at normal incidence: 0.50 GaN units/ion
lattice constants a, c: 0.319, 0.519 nm
yield parameters f, b: 1.8, 0.8 (no unit)
facet angle: 40.0 deg; etch time: 60 s
DERIVED VALUES
ion flux J: 31.208 ions/(nm2 s)
cell volume: 0.04574 nm3
density n: 43.727 GaN units/nm3
angle of largest yield: 63.61 deg
ANGLE TABLE
deg | cos | ions/(nm2 s) true area | Y units/ion | normal nm/s | vertical nm/s
 0 | 1.0000 | 31.208 | 0.5000 | 0.3568 | 0.3568
20 | 0.9397 | 29.326 | 0.5312 | 0.3563 | 0.3791
40 | 0.7660 | 23.906 | 0.6327 | 0.3459 | 0.4516
60 | 0.5000 | 15.604 | 0.7823 | 0.2792 | 0.5583
75 | 0.2588 | 8.077 | 0.5763 | 0.1064 | 0.4113
FACET AND FLOOR
floor rate: 0.3568 nm/s = 21.41 nm/min
facet vertical rate: 0.4516 nm/s = 27.09 nm/min
floor drop: 21.41 nm
facet vertical drop: 27.09 nm
facet normal recession: 20.75 nm
NEGLECTED EFFECTS
beam spread per axis: 0.050 (velocity ratio)
spread changes facet rate by: 0.078 %
spread changes 60 deg rate by: -0.612 %
facet-to-floor view factor: 0.1170
redeposition/removal on facet, full sticking: 12.07 %
redeposition/removal at floor foot, full sticking: 11.34 %
edge influence distance bound: 10.10 nm
cascade size, rough: 2.0 nm
ripple smallest radius: 67.55 nm
cascade size/radius: 2.96 %
TESTS
ripple wavelength, amplitude: 400, 60 nm
ripple steepest angle: 43.30 deg
ray-count largest error: 0.00140 (flux ratio)
instantaneous law largest relative error: 8.83e-11
constant-normal-speed relative error: 1.77e-10
constant-yield rigid descent error: 3.31e-09 nm
long-time profile error: 7.46e-09 nm
view factor by quadrature: 0.1170
\end{verbatim}
